# Oxide thickness error in a Fowler-Nordheim barrier measurement: test program

```python
"""Thickness error in a Fowler-Nordheim (FN) barrier measurement.

Result under test: if the oxide voltage V is converted to field with the
thickness s*t instead of the true t, the barrier phi inferred from the slope of
ln(J/F^2) against 1/F at fixed mass is multiplied by s**(-2/3); s = 0.95 gives
a rise of about 3.5 percent.
Symbols: J current density, F = V/t field, B minus the FN slope, m tunnelling
mass, w depth of the normal energy below the emitter Fermi level.
Internal units: eV, nm, V, V/nm (1 V/nm = 10 MV/cm); J in A/cm^2.
The current comes from quadrature over the barrier and over energy.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import airy

q, hbar, m0, eps0 = const.e, const.hbar, const.m_e, const.epsilon_0

# Example inputs: rough typical values for Al / thermal SiO2 / p-type Si
thickness = 10.0          # nm
barrier = 3.2             # eV
mass = 0.4                # free-electron masses
scale = 0.95              # assumed thickness / true thickness
voltages = np.linspace(7.0, 9.0, 21)
breakdown_field = 10.0    # MV/cm, rough
temperature = 300.0       # K
optical_permittivity = 2.1
static_permittivity = 3.9
fermi_energy = 11.0       # eV, rough, aluminium
oxide_gap = 9.0           # eV, rough
trapped_density = 1e12    # electrons per cm^2, at mid-film
silicon_drop = 0.2        # V, left uncorrected
dwell = 1.0               # s per voltage point

nodes, weights = np.polynomial.legendre.leggauss(120)
theta, theta_weights = nodes * np.pi / 2, weights * np.pi / 2


def wave_factor(m):
    """sqrt(2 m * 1 eV)/hbar in 1/nm."""
    return np.sqrt(2 * m * m0 * q) / hbar * 1e-9


def exponent(height, field, m=mass, image=0.0):
    """Twice the integral of the decay constant between turning points."""
    height = np.atleast_1d(np.asarray(height, float))[:, None]
    root = np.sqrt(height**2 - 4 * field * image)
    half = root / (2 * field)
    x = height / (2 * field) + half * np.sin(theta)
    excess = np.maximum(height - field * x - image / x, 0.0)
    integral = np.sum(theta_weights * np.sqrt(excess) * half * np.cos(theta),
                      axis=1)
    return 2 * wave_factor(m) * integral


def airy_transmission(w, field):
    """Wave transmission of a triangular barrier, one mass throughout."""
    alpha = (wave_factor(mass)**2 * field)**(1 / 3)
    ai, aip, bi, bip = airy(alpha * (barrier + w) / field)
    k = wave_factor(mass) * np.sqrt(fermi_energy - w)
    outgoing = bi + 1j * ai
    slope = bip + 1j * aip
    return 4 * alpha / (np.pi * k) / abs(outgoing + 1j * alpha * slope / k)**2


energy_nodes, energy_weights = np.polynomial.legendre.leggauss(300)


def current(field, kT=0.0, image=0.0, wave=False):
    """Current density in A/cm^2 from the sum over emitter electrons."""
    low, high = (-1.0, 2.0) if kT > 0 else (0.0, 2.0)
    w = (high + low) / 2 + (high - low) / 2 * energy_nodes
    supply = kT * np.logaddexp(0.0, w / kT) if kT > 0 else w
    if wave:
        transmission = airy_transmission(w, field)
    else:
        transmission = np.exp(-exponent(barrier + w, field, image=image))
    integral = (high - low) / 2 * np.sum(energy_weights * supply * transmission)
    return q * mass * m0 * q**2 / (2 * np.pi**2 * hbar**3) * integral * 1e-4


def slope_constant(phi, m=mass):
    """Closed formula for B in V/nm."""
    return 4 / 3 * wave_factor(m) * phi**1.5


def barrier_from_slope(B, m=mass):
    return (3 * B / (4 * wave_factor(m)))**(2 / 3)


def analyse(volts, J, assumed_thickness):
    """Straight-line fit of the FN plot: B in V/nm, intercept, barrier."""
    field = volts / assumed_thickness
    gradient, intercept = np.polyfit(1 / field, np.log(J / field**2), 1)
    return -gradient, intercept, barrier_from_slope(-gradient)


fields = voltages / thickness
assert voltages.min() > barrier
assert barrier / fields.min() < thickness

# The closed exponent against quadrature, for several barriers and fields
for phi_test in (2.0, 3.2, 4.5):
    for F_test in (0.6, 0.9):
        numerical = exponent(phi_test, F_test)[0]
        assert abs(numerical / (slope_constant(phi_test) / F_test) - 1) < 1e-7

# The closed current formula against the energy sum; the first neglected term
# of the expansion is of relative size F/B
B_true = slope_constant(barrier)
J_data = np.array([current(F) for F in fields])
J_closed = (q**2 * (fields * 1e9)**2 / (16 * np.pi**2 * hbar * barrier)
            * np.exp(-B_true / fields) * 1e-4)
assert np.all(abs(J_data / J_closed - 1) < 2 * fields / B_true)

# Analysis with the true and with the wrong thickness
B_right, intercept_right, phi_right = analyse(voltages, J_data, thickness)
B_wrong, intercept_wrong, phi_wrong = analyse(voltages, J_data,
                                             scale * thickness)
assert abs(B_right / B_true - 1) < 3e-3
assert abs(phi_right / barrier - 1) < 2e-3
assert abs(B_wrong / B_right - 1 / scale) < 1e-8
assert abs(phi_wrong / phi_right - scale**(-2 / 3)) < 1e-8
assert abs(intercept_wrong - intercept_right - 2 * np.log(scale)) < 1e-7
assert abs(100 * (phi_wrong / phi_right - 1) - 3.5) < 0.05


# Root finding: which barrier, or mass, gives the true exponent in a film of
# the assumed thickness at the same voltage?
def equivalent_barrier(s, V):
    target = exponent(barrier, V / thickness)[0]
    return brentq(lambda p: exponent(p, V / (s * thickness))[0] - target,
                  2.0, 5.0, xtol=1e-12)


def equivalent_mass(s, V):
    target = exponent(barrier, V / thickness)[0]
    return brentq(lambda m: exponent(barrier, V / (s * thickness), m=m)[0]
                  - target, 0.2, 0.8, xtol=1e-12)


for s in (0.95, 1.05, 1 / 1.05):
    for V in (7.0, 8.0, 9.0):
        assert abs(equivalent_barrier(s, V) / barrier - s**(-2 / 3)) < 1e-7
        assert abs(equivalent_mass(s, V) / mass - s**(-2)) < 1e-7

# Effects left out of the model, each analysed with the true thickness
kT = const.k * temperature / q
image_strength = q / (16 * np.pi * eps0 * optical_permittivity) * 1e9
sheet_field = (q * trapped_density * 1e4 / (eps0 * static_permittivity)
               * 0.5 * 1e-9)
assert barrier / (fields.min() - sheet_field) < thickness / 2
k_fermi = wave_factor(mass) * np.sqrt(fermi_energy)
kappa = wave_factor(mass) * np.sqrt(barrier)
wave_ratio = airy_transmission(0.0, 0.8) / np.exp(-exponent(barrier, 0.8)[0])
assert abs(wave_ratio / (4 * k_fermi * kappa / (k_fermi**2 + kappa**2)) - 1) < 0.05

cases = {
    "temperature 300 K": (voltages,
                          np.array([current(F, kT=kT) for F in fields])),
    "image force": (voltages,
                    np.array([current(F, image=image_strength)
                              for F in fields])),
    "wave reflection": (voltages,
                        np.array([current(F, wave=True) for F in fields])),
    "trapped charge": (voltages,
                       np.array([current(F - sheet_field) for F in fields])),
    "silicon drop left in": (voltages + silicon_drop, J_data),
}
shifts = {}
for name, (volts, J) in cases.items():
    phi_a = analyse(volts, J, thickness)[2]
    phi_b = analyse(volts, J, scale * thickness)[2]
    assert abs(phi_b / phi_a - scale**(-2 / 3)) < 1e-8
    shifts[name] = (100 * (phi_a / phi_right - 1), J[10] / J_data[10])
mass_shift = 100 * (barrier_from_slope(B_right, 1.1 * mass) / phi_right - 1)


def two_band_slope(phi):
    """B in V/nm when the decay constant bends towards the valence band."""
    return 2 * wave_factor(mass) * quad(
        lambda e: np.sqrt(e * (1 - e / oxide_gap)), 0, phi)[0]


B_two_band = two_band_slope(barrier)
phi_parabolic = barrier_from_slope(B_two_band)
phi_two_band_wrong = brentq(lambda p: two_band_slope(p) - B_two_band / scale,
                            2.5, 4.4)
two_band_rise = 100 * (phi_two_band_wrong / barrier - 1)
assert two_band_rise > 100 * (scale**(-2 / 3) - 1)

print(f"true thickness: {thickness:.1f} nm")
print(f"assumed thickness: {scale * thickness:.1f} nm")
print(f"input barrier: {barrier:.2f} eV")
print(f"tunnelling mass: {mass:.2f} m0")
print(f"closed-formula B: {10 * B_true:.2f} MV/cm")
print("V (V); J (A/cm2); F, F' (MV/cm); ln(J/F^2), ln(J/F'^2)")
for i in (0, 10, 20):
    F_right = 10 * fields[i]
    F_wrong = F_right / scale
    print(f"  {voltages[i]:.1f}; {J_data[i]:.3e}; {F_right:.3f}, {F_wrong:.3f};"
          f" {np.log(J_data[i] / F_right**2):.4f},"
          f" {np.log(J_data[i] / F_wrong**2):.4f}")
print(f"summed J / closed-formula J at 8 V: {J_data[10] / J_closed[10]:.4f}")
print(f"exponent B/F at 8 V: {B_true / fields[10]:.2f}")
print(f"exit point at 7 V: {barrier / fields[0]:.2f} nm")
print(f"fitted B, true thickness: {10 * B_right:.2f} MV/cm")
print(f"fitted B, assumed thickness: {10 * B_wrong:.2f} MV/cm")
print(f"rise of B: {100 * (B_wrong / B_right - 1):.2f} %")
print(f"vertical shift of plot: {2 * np.log(scale):.4f}")
print(f"inferred barrier, true thickness: {phi_right:.4f} eV")
print(f"inferred barrier, assumed thickness: {phi_wrong:.4f} eV")
print(f"rise of barrier: {phi_wrong - phi_right:.4f} eV")
print(f"rise of barrier: {100 * (phi_wrong / phi_right - 1):.2f} %")
print(f"linear estimate of rise: {100 * 2 / 3 * (1 - scale):.2f} %")
print("barrier change, thickness 5 % too large: "
      f"{100 * (equivalent_barrier(1.05, 8.0) / barrier - 1):.2f} %")
print("barrier change, true = 1.05 x assumed: "
      f"{100 * (equivalent_barrier(1 / 1.05, 8.0) / barrier - 1):.2f} %")
print("mass change if barrier is fixed instead: "
      f"{100 * (equivalent_mass(scale, 8.0) / mass - 1):.2f} %")
print("Neglected effects: barrier shift (%); current or J-data factor at 8 V")
for name, (shift, factor) in shifts.items():
    print(f"  {name}: {shift:+.2f} %; {factor:.3f}")
print(f"image-force permittivity used: {optical_permittivity:.1f}")
print(f"Fermi energy used for reflection: {fermi_energy:.1f} eV")
print(f"trapped electrons at mid-film: {trapped_density:.1e} cm^-2")
print(f"cathode field lost to them: {10 * sheet_field:.3f} MV/cm")
print(f"silicon drop left in: {silicon_drop:.1f} V")
print(f"barrier shift, mass taken 10 % too large: {mass_shift:+.2f} %")
print(f"oxide gap for nonparabolic band: {oxide_gap:.1f} eV")
print(f"nonparabolic B at input barrier: {10 * B_two_band:.2f} MV/cm")
print("parabolic reading of that slope: "
      f"{phi_parabolic:.3f} eV ({100 * (phi_parabolic / barrier - 1):+.2f} %)")
print(f"thickness-error rise, nonparabolic inversion: {two_band_rise:.2f} %")
print(f"rough breakdown field: {breakdown_field:.0f} MV/cm")
print(f"top field / breakdown field: {10 * fields[-1] / breakdown_field:.2f}")
print(f"charge injected, {dwell:.0f} s per point, {len(voltages)} points: "
      f"{1e6 * dwell * J_data.sum():.1f} uC/cm2")
print("done: every assertion held")
```

Output:

```
true thickness: 10.0 nm
assumed thickness: 9.5 nm
input barrier: 3.20 eV
tunnelling mass: 0.40 m0
closed-formula B: 247.30 MV/cm
V (V); J (A/cm2); F, F' (MV/cm); ln(J/F^2), ln(J/F'^2)
  7.0; 1.042e-08; 7.000, 7.368; -22.2713, -22.3739
  8.0; 1.123e-06; 8.000, 8.421; -17.8588, -17.9614
  9.0; 4.392e-05; 9.000, 9.474; -14.4277, -14.5303
summed J / closed-formula J at 8 V: 0.9697
exponent B/F at 8 V: 30.91
exit point at 7 V: 4.57 nm
fitted B, true thickness: 247.07 MV/cm
fitted B, assumed thickness: 260.08 MV/cm
rise of B: 5.26 %
vertical shift of plot: -0.1026
inferred barrier, true thickness: 3.1980 eV
inferred barrier, assumed thickness: 3.3092 eV
rise of barrier: 0.1112 eV
rise of barrier: 3.48 %
linear estimate of rise: 3.33 %
barrier change, thickness 5 % too large: -3.20 %
barrier change, true = 1.05 x assumed: 3.31 %
mass change if barrier is fixed instead: 10.80 %
Neglected effects: barrier shift (%); current or J-data factor at 8 V
  temperature 300 K: -1.13 %; 1.282
  image force: -0.69 %; 12.076
  wave reflection: +0.02 %; 1.689
  trapped charge: +4.19 %; 0.375
  silicon drop left in: +3.50 %; 1.000
image-force permittivity used: 2.1
Fermi energy used for reflection: 11.0 eV
trapped electrons at mid-film: 1.0e+12 cm^-2
cathode field lost to them: 0.232 MV/cm
silicon drop left in: 0.2 V
barrier shift, mass taken 10 % too large: -3.13 %
oxide gap for nonparabolic band: 9.0 eV
nonparabolic B at input barrier: 218.97 MV/cm
parabolic reading of that slope: 2.951 eV (-7.79 %)
thickness-error rise, nonparabolic inversion: 3.85 %
rough breakdown field: 10 MV/cm
top field / breakdown field: 0.90
charge injected, 1 s per point, 21 points: 149.3 uC/cm2
done: every assertion held
```
